# Layer thickness ratio for a fully intermetallic bond

## Statement

A low-melting layer B lies between two layers of a metal A. On heating, A and B form one compound $A_xB_y$. Let $h_B$ be the thickness of B before the reaction, $h_A$ the summed thickness of both A layers, and $V_A$, $V_B$ the molar volumes of the elements, each per mole of atoms. Then B is wholly converted if and only if

$$\frac{h_A}{h_B}\;\ge\; r^*,\qquad r^*=\frac{xV_A}{yV_B}.$$

With equality no A is left either, and the bond consists of the compound alone. With a larger ratio, A of thickness $h_A-r^*h_B$ remains beside the compound.

**Premises.**

- The layers are flat, dense and of equal area, and the area stays fixed.
- Nothing enters or leaves the stack. The carriers behind the A layers neither supply nor take up A or B.
- The compound has the fixed composition $A_xB_y$, and neither metal dissolves in the other or in the compound.
- The reaction runs until one of the two metals is used up.

For a model Cu/Sn/Cu stack with the assumed molar volumes 7.1 cm³/mol for copper and 16.3 cm³/mol for tin, the threshold is 0.523 for Cu₆Sn₅ and 1.31 for Cu₃Sn. A stack that is to stop at Cu₆Sn₅ is therefore designed with the first number.

The problems below prove the statement, extend it to unequal and wedge-shaped layers, and apply it to the stack stopped at Cu₆Sn₅.

## Problem 1: Thicknesses during the reaction

Let $\xi$ be the number of moles of formula units $A_xB_y$ formed per unit area, and $V_C$ the volume of one mole of formula units. Find the thicknesses $a$, $b$ and $c$ of A, B and compound as functions of $\xi$.

### Solution

**Answer.**

$$a=h_A-xV_A\,\xi,\qquad b=h_B-yV_B\,\xi,\qquad c=V_C\,\xi .$$

**Proof.** A dense layer of thickness $h$ and area $S$ has the volume $Sh$. With molar volume $V$ it holds $Sh/V$ moles, which is $h/V$ per unit area. At the start there are thus $h_A/V_A$ moles of A and $h_B/V_B$ moles of B per unit area.

Each mole of formula units binds $x$ moles of A and $y$ moles of B. After $\xi$ moles per unit area, the unbound amounts are $h_A/V_A-x\xi$ and $h_B/V_B-y\xi$. Multiplication by $V_A$ and $V_B$ turns them into thicknesses. The compound occupies the volume $V_C\xi$ per unit area, which is its thickness.

The molar volume of the compound does not enter $a$ or $b$. It therefore has no influence on which metal runs out first.

## Problem 2: The threshold

Find how much B is converted when the reaction ends, and the condition under which no B is left.

### Solution

**Answer.** The converted thickness of B is

$$\min\!\left(h_B,\;\frac{h_A}{r^*}\right),\qquad r^*=\frac{xV_A}{yV_B},$$

and no B is left if and only if $h_A\ge r^*h_B$.

**Proof.** By Problem 1, A is used up at $\xi_A=h_A/(xV_A)$ and B at $\xi_B=h_B/(yV_B)$. The reaction ends at the smaller of the two, $\xi_{\rm end}=\min(\xi_A,\xi_B)$. The converted thickness of B is

$$yV_B\,\xi_{\rm end}=\min\!\left(\frac{yV_B}{xV_A}\,h_A,\;h_B\right)=\min\!\left(\frac{h_A}{r^*},\;h_B\right).$$

It equals $h_B$ if and only if $h_A/r^*\ge h_B$, which is the stated condition.

When the condition holds, $\xi_{\rm end}=\xi_B$, and the remaining A is

$$a=h_A-xV_A\frac{h_B}{yV_B}=h_A-r^*h_B .$$

This vanishes for $h_A=r^*h_B$. The inequality thus removes the low-melting metal, and the equality removes both metals.

## Problem 3: Two A layers of unequal thickness

The A layers have thicknesses $a_1\le a_2$. Both are consumed at the same rate until the thinner one is gone. After that the thicker one alone supplies A. Find the B converted in each period, and the conditions for full conversion.

### Solution

**Answer.** B is fully converted by the end of the two-sided period if and only if

$$a_1\ge \tfrac12\, r^*h_B .$$

If the one-sided period is allowed to run to its end, the condition is $a_1+a_2\ge r^*h_B$.

**Proof.** By Problem 1, converting a thickness $\beta$ of B consumes a thickness $r^*\beta$ of A. In the two-sided period each layer gives half of it, $r^*\beta/2$. The thinner layer is gone at $\beta_1=2a_1/r^*$, provided B lasts that long. Full conversion in this period requires $\beta_1\ge h_B$, which is the first condition.

If $\beta_1<h_B$, the thicker layer still has $a_2-a_1$. It can convert a further $(a_2-a_1)/r^*$ of B. The total that the two periods can convert is

$$\frac{2a_1}{r^*}+\frac{a_2-a_1}{r^*}=\frac{a_1+a_2}{r^*},$$

and this reaches $h_B$ when $a_1+a_2\ge r^*h_B$. If $\beta_1\ge h_B$, the second condition is also met, because $a_1+a_2\ge 2a_1\ge r^*h_B$.

For equal layers, $a_1=a_2=h_A/2$, the two conditions coincide. Each copper layer of a symmetric stack then needs at least half of $r^*h_B$.

## Problem 4: Cu₆Sn₅ or Cu₃Sn

Compare the thresholds of the two compounds. Then let a stack with ratio $r=h_{\rm Cu}/h_{\rm Sn}$ between them react until all copper and all tin are bound in these two compounds. Find the fraction $f$ of the tin that sits in Cu₃Sn.

### Solution

**Answer.** The thresholds are

$$r_{6:5}=\frac{6V_{\rm Cu}}{5V_{\rm Sn}},\qquad r_{3:1}=\frac{3V_{\rm Cu}}{V_{\rm Sn}},\qquad \frac{r_{3:1}}{r_{6:5}}=\frac52,$$

and the tin fraction in Cu₃Sn is

$$f=\frac{r-r_{6:5}}{r_{3:1}-r_{6:5}} .$$

**Proof.** The thresholds follow from Problem 2 with $(x,y)=(6,5)$ and $(3,1)$. The molar volumes cancel in their quotient.

Let $p$ and $q$ be the moles of Cu₆Sn₅ and Cu₃Sn per unit area, and $n_{\rm Cu}$ and $n_{\rm Sn}$ those of the elements. The balances are

$$6p+3q=n_{\rm Cu},\qquad 5p+q=n_{\rm Sn}.$$

Elimination of $p$ gives $q=(5n_{\rm Cu}-6n_{\rm Sn})/9$. Each formula unit of Cu₃Sn holds one tin atom, so

$$f=\frac{q}{n_{\rm Sn}}=\frac{n_{\rm Cu}/n_{\rm Sn}-6/5}{3-6/5}.$$

Since $n_{\rm Cu}/n_{\rm Sn}=r\,V_{\rm Sn}/V_{\rm Cu}$, multiplication of numerator and denominator by $V_{\rm Cu}/V_{\rm Sn}$ gives the stated form.

Two consequences follow for a stack that is to stop at Cu₆Sn₅:

- At $r=r_{6:5}$ the fraction $f$ is zero. The composition itself then excludes Cu₃Sn from a final state in which all copper and tin are bound in these two compounds.
- At $r>r_{6:5}$ copper is left when the tin is gone. It can feed the reaction ${\rm Cu_6Sn_5}+9\,{\rm Cu}\to 5\,{\rm Cu_3Sn}$. To keep Cu₆Sn₅, the heating must end before this second reaction sets in.

## Problem 5: A wedge-shaped B layer

Across the bond width the position is $s$, from $-1$ to $1$. The B layer has the thickness $\bar h_B(1+ws)$ with $0<w<1$. The summed A thickness is uniform and equals $m\,r^*\bar h_B$. There is no transport along the layers. Find the mean thickness of B that is left, and the smallest $m$ for full conversion.

### Solution

**Answer.** For $1-w\le m\le 1+w$ the mean thickness of B left is

$$\bar b=\bar h_B\,\frac{(1+w-m)^2}{4w},$$

and full conversion requires $m\ge 1+w$.

**Proof.** Without lateral transport, Problem 2 holds in every column by itself. The A in a column can convert the thickness $m\bar h_B$ of B. B is left where $1+ws>m$, that is for $s>(m-1)/w$. The mean over the width, whose length is 2 in units of $s$, is

$$\frac{\bar b}{\bar h_B}=\frac12\int_{(m-1)/w}^{1}(1+ws-m)\,ds .$$

With $u=1+ws-m$ and $du=w\,ds$ this becomes

$$\frac{1}{2w}\int_0^{1+w-m}u\,du=\frac{(1+w-m)^2}{4w}.$$

It vanishes at $m=1+w$. For a larger $m$ no column has B left, because the thickest one has the relative thickness $1+w$.

At $m=1$ the mean thicknesses satisfy the threshold with equality, and yet $\bar b=w\bar h_B/4$ of B remains. The A that should have converted it, of mean thickness $r^*w\bar h_B/4$, remains in the thinner half of the wedge. The ratio must therefore be met in the column with the thickest B, and not merely on average.

## Problem 6: Thickness of the finished bond

For $h_A\ge r^*h_B$, find the thickness of the compound and the change in total thickness when B is used up.

### Solution

**Answer.** The compound thickness $c$ and the decrease $\Delta$ of the total thickness are

$$c=\frac{V_C}{yV_B}\,h_B,\qquad \Delta=\frac{xV_A+yV_B-V_C}{yV_B}\,h_B .$$

For $h_A=r^*h_B$ the relative decrease is

$$\kappa=1-\frac{V_C}{xV_A+yV_B}.$$

**Proof.** By Problem 1 the total thickness is

$$a+b+c=h_A+h_B-(xV_A+yV_B-V_C)\,\xi .$$

B is used up at $\xi=h_B/(yV_B)$. Insertion gives $c$ and $\Delta$. Excess A keeps its thickness and does not enter $\Delta$.

For $h_A=r^*h_B$ the initial thickness is $h_A+h_B=h_B(xV_A+yV_B)/(yV_B)$. The quotient of $\Delta$ and this thickness is $\kappa$. A positive $\kappa$ means that the carriers must move together if the bond is to stay dense.

## Problem 7: Cu/Sn/Cu stack stopped at Cu₆Sn₅

A symmetric stack has tin of mean thickness 5 µm with a linear wedge of relative amplitude $w=$ 0.1. The two copper layers are uniform and equally thick, and they lie on carriers that do not react. The heating ends when the last tin is gone, and the model assumes that no Cu₃Sn has formed by then. The molar volumes of the elements are those assumed in the statement. One mole of formula units Cu₆Sn₅ is assumed to occupy 118 cm³. Find the copper thickness per side and the state of the bond.

### Solution

**Answer.** Each copper layer must be at least 1.44 µm thick. All results below are those of the model.

| Quantity | Value |
|---|---|
| Threshold $r_{6:5}$ | 0.523 |
| Copper per side for uniform tin | 1.31 µm |
| Copper per side with the wedge | 1.44 µm |
| Mean Cu₆Sn₅ thickness | 7.24 µm |
| Mean copper left, both sides together | 0.261 µm |
| Mean decrease of total thickness | 0.374 µm |

**Copper thickness.** With $x=6$ and $y=5$,

$$r_{6:5}=\frac{6V_{\rm Cu}}{5V_{\rm Sn}},$$

which is 0.523. For uniform tin the summed copper thickness would be $r_{6:5}\bar h_{\rm Sn}$, or 2.61 µm. By Problem 5 the wedge raises this by the factor $1+w$, to

$$h_{\rm Cu}=(1+w)\,r_{6:5}\,\bar h_{\rm Sn},$$

which is 2.87 µm. By Problem 3 half of it goes on each side.

**Effect of leaving out the factor $1+w$.** The mean tin left would be $w\bar h_{\rm Sn}/4$, or 0.125 µm. It would lie in the thicker half of the wedge, where the joint would keep a low-melting layer.

**Copper left.** Converting all the tin consumes copper of mean thickness $r_{6:5}\bar h_{\rm Sn}$. What remains is $w\,r_{6:5}\bar h_{\rm Sn}$ on average, or 0.261 µm for both sides together. It is zero at the thick edge of the tin. At the thin edge it is twice the mean, 0.523 µm. The bond region between the remaining copper layers is fully intermetallic.

**Thickness.** By Problem 6 applied to each column and averaged, the mean Cu₆Sn₅ thickness is $V_C\bar h_{\rm Sn}/(5V_{\rm Sn})$, or 7.24 µm. The total thickness decreases on average by 0.374 µm.

**Why the stop matters.** Suppose the heating went on until the remaining copper was bound as well. The local ratio $r$ is largest at the thin edge, where it is $r_{6:5}(1+w)/(1-w)$. For the given $w$ this lies below $r_{3:1}$, so Problem 4 applies in every column. Weighting $f$ with the local tin thickness gives the overall tin fraction in Cu₃Sn:

$$\bar f=\frac12\int_{-1}^{1}(1+ws)\,\frac{r(s)-r_{6:5}}{r_{3:1}-r_{6:5}}\,ds,\qquad r(s)=r_{6:5}\frac{1+w}{1+ws}.$$

Since $r_{3:1}-r_{6:5}=\tfrac32 r_{6:5}$, the integrand is $\tfrac23\,w(1-s)$, and

$$\bar f=\frac{2w}{3},$$

which is 0.0667. The copper margin that protects against leftover tin thus also sets how much tin could pass into Cu₃Sn if the heating were not stopped.

**Comparison with a bond taken to Cu₃Sn.** The threshold is then $r_{3:1}$, or 1.31. For uniform tin of the same mean thickness, the summed copper thickness is 6.53 µm, which is $5/2$ times the value for Cu₆Sn₅.